# Appendix: Response of a job-sharing silver store to changed conditions

## A.1 Stack, conventions and question

A model stack of an ion-gated memory transistor stores silver by dividing each atom between two phases. The ion Ag$^+$ enters a solid electrolyte film. The electron enters a semiconductor channel on the other side of a thin barrier oxide. A silver alloy touches the film and is wired to the channel, so it supplies both particles. The barrier passes neither of them.

The symbols are as follows.

- $Q>0$ is the stored charge per area. The film carries $+Q$ and the channel carries $-Q$.
- $N=Q/e$ is the number of stored silver atoms per area, with $e>0$ the elementary charge.
- $a$ is the activity of silver in the alloy, relative to pure silver at the same temperature.
- $s$ is the thickness of the barrier, called the gap.
- $\varepsilon_g$, $\varepsilon_i$ and $\varepsilon_e$ are the absolute permittivities of gap, film and channel.
- $c_i$ and $c_e$ are the number concentrations of ions and electrons at the two edges of the gap.

The starting state has $T=$ 300 K, $s=$ 2 nm, $a=$ 0.05 and a stored amount $N_0=$ 6 × 10¹¹ cm$^{-2}$. The relative permittivities are assumed to be 4 for the gap, 10 for the film and 12 for the channel.

**Question.** One condition is changed at a time, and the stack is left to reach equilibrium again. Does the stored amount rise or fall, and by what factor, when

1. the silver activity is raised to 0.5;
2. the gap is widened to 4 nm;
3. the relative permittivity of the gap is raised to 8, or instead that of the film to 20;
4. the temperature is raised to 330 K at fixed activity;
5. the ions are confined to a single plane beside the gap?

## A.2 The storage isotherm

### Premises

Both carriers are dilute and obey Boltzmann statistics. The gap holds no charge and no dipole layer. Film and channel are thick enough for the field to vanish far from the gap, and the carrier concentrations there are neglected. In each phase one mobile carrier supplies all of the space charge. The permittivities do not depend on the field.

### Mass action across the gap

At equilibrium the chemical potential of silver equals the sum of the electrochemical potentials of its two parts:

$$
\mu_{\rm Ag}=\tilde\mu_i+\tilde\mu_e .
$$

Each potential contains a standard term and a logarithm. The ion adds $+e\phi_i$ and the electron adds $-e\phi_e$, where $\phi_i$ and $\phi_e$ are the electric potentials at the two edges of the gap. Collecting the standard terms in a constant $K$ gives

$$
c_i\,c_e\,\exp\!\left[\frac{e(\phi_i-\phi_e)}{k_BT}\right]=K a .
$$

The field in the charge-free gap is $Q/\varepsilon_g$. Hence $\phi_i-\phi_e=Qs/\varepsilon_g$, and the exponent is

$$
x=\frac{e s Q}{\varepsilon_g k_BT}.
$$

This number is the electrostatic energy of moving one elementary charge across the gap, in units of $k_BT$. With molar quantities, $e/k_BT$ becomes $F/RT$.

### Edge concentration of a diffuse layer

Let $y$ be the distance from the gap into the film. Poisson's equation and Boltzmann's law read

$$
\varepsilon_i\phi''=-e c,\qquad c(y)=c_i\exp\!\left[-\frac{e(\phi(y)-\phi_i)}{k_BT}\right].
$$

Multiplying the first equation by $\phi'$ and integrating shows that $\tfrac12\varepsilon_i\phi'^2-k_BT\,c$ is independent of $y$. It vanishes far from the gap, where field and concentration vanish. At the edge Gauss's law gives $\varepsilon_i\phi'=Q$, and therefore

$$
Q^2=2\varepsilon_i k_BT\,c_i .
$$

The full profile is

$$
c(y)=\frac{c_i}{(1+y/\lambda_i)^2},\qquad \lambda_i=\frac{2\varepsilon_i k_BT}{eQ}.
$$

Its integral is $c_i\lambda_i=Q/e$, as charge balance demands. The same steps in the channel give $Q^2=2\varepsilon_e k_BT\,c_e$.

### The power of the charge

With two diffuse layers, $c_ic_e$ is proportional to $Q^4$. If one carrier occupies a single plane of width $d$, its concentration is $Q/(ed)$, which is linear in $Q$. The isotherm at fixed temperature and fixed materials is therefore

$$
Q^n\exp\!\left(\frac{e s Q}{\varepsilon_g k_BT}\right)=\text{constant}\times a ,
$$

with

- $n=4$ for two diffuse layers,
- $n=3$ for one diffuse layer and one single plane,
- $n=2$ for two single planes.

Taking the logarithm and differentiating gives the response to activity:

$$
\frac{d\ln Q}{d\ln a}=\frac{1}{n+x}.
$$

For $x\ll n$ the charge follows the power law $Q\propto a^{1/n}$. A voltage $V$ applied between alloy and channel, with the alloy positive, acts like a factor $\exp(eV/k_BT)$ on the activity. The differential capacitance $C=dQ/dV$ thus obeys

$$
\frac1C=\frac{s}{\varepsilon_g}+\frac{n k_BT}{eQ}.
$$

For $x\gg n$ it tends to the constant value $\varepsilon_g/s$ of a plate capacitor. The two terms are equal at $x=n$.

In the starting state $x_0=$ 2.10. The stack lies between the two limits, and its differential capacitance is 0.344 times $\varepsilon_g/s$.

## A.3 Prediction by reasoning

The product $c_ic_e e^{x}$ rises with $Q$. This gives a simple way to bound each answer: choose a trial charge, and compare the product with $Ka$. If the product is too large, the trial charge is too high. If it is too small, the trial charge is too low. Below, $r$ is the new charge divided by the starting charge.

**1. Higher activity.** The right side of the mass action law grows, so the charge must rise. If the gap cost no energy, the fourth-power law would give $r=$ 1.78. The added charge also raises the gap voltage, which opposes further storage. The factor must lie between 1 and this value.

**2. Wider gap.** At the old charge, the gap voltage would double and the product would be too large. The charge must fall. At half the old charge, the gap voltage would be back at its old value, but both edge concentrations would be lower than before. The product would then be too small. Hence $\tfrac12<r<1$: the store loses less than a plate capacitor at constant voltage would.

**3. Higher permittivity.** In the gap, a doubled permittivity halves the voltage at a given charge. The charge rises, but by less than a factor of 2, because at twice the charge the gap voltage is restored while the edge concentrations are higher. In the film, a doubled permittivity leaves the gap term alone. It widens the ion layer and halves $c_i$ at a given charge. The charge rises again, now by less than $2^{1/4}=$ 1.19.

**4. Higher temperature.** Three effects act together. Thermal motion spreads both diffuse layers, which lowers $c_i$ and $c_e$ at a given charge. The gap energy counts for less in units of $k_BT$. Both effects favour storage. The third effect is the change of $K$, described by a storage energy $h$ per atom through

$$
\frac{d\ln K}{dT}=\frac{h}{k_BT^2}.
$$

With $h=0$ the charge rises, though by a smaller factor than the absolute temperature. At $r=T'/T$, with $T'$ the new temperature, $x$ is unchanged and both edge concentrations exceed their old values, so that trial charge is too high. A positive $h$ strengthens the rise. A negative $h$ works against it and can reverse the sign. The sign of $h$ alone does not settle the direction, since a slightly negative $h$ still leaves a rise.

**5. Confined ions.** Let the ions be restricted to a plane of assumed width $d=$ 0.5 nm that stays connected to the alloy along the interface. The standard potential of the ion is taken to be unchanged, and the electric potential is taken as uniform across the plane. In the starting state the diffuse layer has the length $\lambda_i=$ 4.76 nm. Squeezing the same charge into the plane raises the ion concentration at the gap by the factor $\lambda_i/d=$ 9.52. The product becomes too large, and the charge must fall. The lower charge reduces the gap voltage as well, so the fall is weaker than the cube-root factor $(d/\lambda_i)^{1/3}=$ 0.472.

## A.4 Prediction by calculation

### One equation for all changes

Primes mark the changed state. Dividing the new mass action law by the old one and taking the logarithm gives

$$
n\ln r+m x_0 r=x_0+g .
$$

The factor

$$
m=\frac{s'}{s}\,\frac{\varepsilon_g}{\varepsilon_g'}\,\frac{T}{T'}
$$

describes the change of the gap term at a given charge. For two diffuse layers, $n=4$ and

$$
g=\ln\frac{K'a'}{Ka}+\ln\frac{\varepsilon_i'\varepsilon_e'T'^2}{\varepsilon_i\varepsilon_eT^2}.
$$

The left side of the equation for $r$ increases steadily with $r$, from $-\infty$ to $+\infty$, so there is one solution. Put $w=mx_0r/n$. Then

$$
w e^{w}=\frac{m x_0}{n}\exp\!\left(\frac{x_0+g}{n}\right),
$$

and with the principal branch $W$ of the Lambert function

$$
r=\frac{n}{m x_0}\,W\!\left[\frac{m x_0}{n}\exp\!\left(\frac{x_0+g}{n}\right)\right].
$$

### Rules for small changes

Differentiation of the isotherm for $n=4$ gives the relative change of charge per relative change of each condition:

| Condition changed | $d\ln Q/d\ln(\text{condition})$ |
|---|---|
| activity $a$ | $1/(4+x)$ |
| gap thickness $s$ | $-x/(4+x)$ |
| gap permittivity $\varepsilon_g$ | $x/(4+x)$ |
| film permittivity $\varepsilon_i$ | $1/(4+x)$ |
| temperature $T$ | $(2+x+h/k_BT)/(4+x)$ |

The second and third entries are equal and opposite because $s$ and $\varepsilon_g$ enter through their ratio. The third and fourth show that, for small changes, the gap permittivity matters more than the film permittivity when $x>1$. The starting state meets this condition.

### Results for the finite changes

For the temperature step the storage energy is assumed to be $h=$ 0.2 eV, independent of temperature. The gap thickness and the permittivities are also held fixed. Integrating the definition of $h$ gives

$$
\ln\frac{K'}{K}=\frac{h}{k_B}\left(\frac1T-\frac1{T'}\right).
$$

For the confined ions $n=3$, $m=1$ and $g=-\ln(\lambda_i/d)$, with $\lambda_i$ taken in the starting state.

The third column extends the small-change rule over the whole step with its starting slope. The fourth is the solution of the full equation.

| Change | Direction | $r$ from starting slope | $r$ solved |
|---|---|---|---|
| activity 0.05 to 0.5 | up | 1.46 | 1.42 |
| gap 2 to 4 nm | down | 0.788 | 0.761 |
| gap permittivity 4 to 8 | up | 1.27 | 1.23 |
| film permittivity 10 to 20 | up | 1.12 | 1.12 |
| temperature 300 to 330 K | up | 1.20 | 1.19 |
| ions confined to one plane | down | none | 0.617 |

All solved values lie within the bounds found by reasoning. In the first four rows the starting slope gives too large a value of $r$, because $x$ changes during the step. When the activity rises, for example, $x$ grows and the slope $1/(4+x)$ shrinks.

The largest charge in the table belongs to the first row. The electron concentration at the gap is then 2.13 × 10¹⁸ cm$^{-3}$. This is less than a tenth of the effective density of states, assumed to be 3 × 10¹⁹ cm$^{-3}$, in keeping with the premise of dilute electrons.

### When heating lowers the charge

The temperature rule changes sign at

$$
h=-(2+x)k_BT .
$$

In the starting state this threshold is −0.106 eV. With $h=0$ the same temperature step gives $r=$ 1.07, a rise due to the layers and the gap alone. With an assumed $h=$ −0.2 eV, which lies below the threshold, it gives $r=$ 0.947, and the store releases silver on heating.

## A.5 Two follow-up questions

**Which activity restores the old charge after the gap has been widened?** At the old charge both edge concentrations have their old values. The whole difference lies in the gap voltage, which has grown by

$$
\Delta\phi=\frac{Q_0(s'-s)}{\varepsilon_g}.
$$

This is 54.3 mV. The activity must therefore grow by $\exp(e\Delta\phi/k_BT)=$ 8.16, to $a=$ 0.408. The required activity is below 1, so an alloy less active than pure silver suffices.

**Does the confined store respond more or less strongly to activity?** Confinement lowers the power from $n=4$ to $n=3$, and it also lowers $x$, to 1.30. Both changes reduce the denominator of $1/(n+x)$, so the relative response must be stronger. Raising the activity from 0.05 to 0.5 now multiplies the charge by 1.64, compared with 1.42 for two diffuse layers. The confined store holds less silver at either activity, but its charge changes by a larger factor.

## A.6 Summary of the responses

The stored charge rises with activity, with gap permittivity and with film permittivity. It falls when the gap is widened, and it falls when the ions are confined to a plane narrower than $\lambda_i$. Heating at fixed activity raises it if $h>-(2+x)k_BT$ and lowers it if $h$ is below that threshold, for small temperature steps and two diffuse layers. The relative response to a small isothermal change of activity is $1/(n+x)$: the number $n$ measures how steeply the edge concentrations grow with charge, and $x$ measures the electrostatic cost of the gap.